# Ranking gate oxides by tunnelling at equal equivalent oxide thickness: a numerical check

```python
# Result under test: at equal equivalent oxide thickness (EOT) and small oxide
# voltage V, the WKB tunnelling exponent S is proportional to
#     F = kappa * sqrt(m * phi),
# while for V above the barriers it is proportional to
#     G = kappa * sqrt(m) * phi**1.5.
# kappa: relative permittivity; m: tunnelling mass / electron mass;
# phi: barrier in eV measured from the energy of the tunnelling electron.
# Lengths are in nm, energies in eV. Transmission varies mainly as exp(-S).
import cmath
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# hbar^2 / (2 electron masses), in eV nm^2
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18

# Rough representative material parameters: kappa, m, phi
oxides = {
    "SiO2": (3.9, 0.5, 3.1),
    "Al2O3": (9.0, 0.3, 2.8),
    "HfO2": (20.0, 0.2, 1.5),
}
KAPPA_REF = oxides["SiO2"][0]
EOT = 1.0
BIASES = (0.1, 1.0, 2.5)
ELECTRODE_MASS = 1.0
EMITTER_KINETIC = 0.2


def thickness(name, eot):
    return eot * oxides[name][0] / KAPPA_REF


def merit_low(name):
    kappa, mass, phi = oxides[name]
    return kappa * math.sqrt(mass * phi)


def merit_high(name):
    kappa, mass, phi = oxides[name]
    return kappa * math.sqrt(mass) * phi**1.5


PREFACTOR = 2 / (math.sqrt(KIN) * KAPPA_REF)


def shape(v):
    if v >= 1:
        return 2 / (3 * v)
    u = math.sqrt(1 - v)
    return 2 * (1 + u + u * u) / (3 * (1 + u))


def exponent_formula(name, voltage, eot=EOT):
    phi = oxides[name][2]
    return PREFACTOR * eot * merit_low(name) * shape(voltage / phi)


def exponent_integral(name, voltage, eot=EOT):
    """Integrate twice the decay constant over the forbidden region."""
    _, mass, phi = oxides[name]
    t = thickness(name, eot)
    end = t if voltage <= phi else t * phi / voltage

    def decay(x):
        return math.sqrt(mass * max(phi - voltage * x / t, 0.0) / KIN)

    return 2 * quad(decay, 0, end, epsabs=1e-10, epsrel=1e-9)[0]


def transmission(name, voltage, eot=EOT, cells=1200):
    """Schrodinger transmission; psi and psi'/m are continuous."""
    _, mass, phi = oxides[name]
    h = thickness(name, eot) / cells
    k_in = math.sqrt(ELECTRODE_MASS * EMITTER_KINETIC / KIN)
    k_out = math.sqrt(ELECTRODE_MASS * (EMITTER_KINETIC + voltage) / KIN)
    psi = 1.0 + 0j
    flux_var = 1j * k_out / ELECTRODE_MASS
    for i in range(cells - 1, -1, -1):
        barrier = phi - voltage * (i + 0.5) / cells
        k = cmath.sqrt(-mass * barrier / KIN)
        c, s = cmath.cos(k * h), cmath.sin(k * h)
        psi, flux_var = (psi * c - mass * flux_var * s / k,
                         flux_var * c + k * psi * s / mass)
    incident = 0.5 * (psi + flux_var * ELECTRODE_MASS / (1j * k_in))
    return k_out / k_in / abs(incident)**2


# Closed-form exponent against direct integration, below and above barriers
for name in oxides:
    for voltage in (0.0, 0.1, 1.0, 2.5, 4.0):
        direct = exponent_integral(name, voltage)
        assert abs(exponent_formula(name, voltage) / direct - 1) < 1e-6

# Small-voltage expansion, using the integrated exponent
v_small = 0.02
phi_si = oxides["SiO2"][2]
g_direct = (exponent_integral("SiO2", v_small * phi_si)
            / exponent_integral("SiO2", 0.0))
assert abs(g_direct - (1 - v_small / 4 - v_small**2 / 24)) < 1e-6

# Logarithmic slope of the shape function, by finite differences
for v in (0.1, 0.5, 0.9, 1.5):
    d = 1e-5
    numeric = (math.log(shape(v * math.exp(d)))
               - math.log(shape(v * math.exp(-d)))) / (2 * d)
    u = math.sqrt(max(1 - v, 0.0))
    assert abs(numeric - (0.5 - 1.5 / (1 + u + u * u))) < 1e-6

# Growth of -ln T with EOT against the WKB exponent. The 2 percent tolerance
# covers interface prefactors and interference, which do not grow with EOT.
slope_errors = []
for name in oxides:
    for voltage in BIASES:
        slope = math.log(transmission(name, voltage, 3.0)
                         / transmission(name, voltage, 9.0)) / 6.0
        slope_errors.append(
            abs(slope / exponent_formula(name, voltage, 1.0) - 1))
assert max(slope_errors) < 0.02

# Rankings: integrated exponents and Schrodinger transmission
low_order = sorted(oxides, key=merit_low, reverse=True)
high_order = sorted(oxides, key=merit_high, reverse=True)
thick_order = sorted(
    oxides, key=lambda n: oxides[n][1] * oxides[n][2], reverse=True)
assert low_order == ["HfO2", "Al2O3", "SiO2"]
assert high_order == ["Al2O3", "HfO2", "SiO2"]
assert thick_order == low_order[::-1]
assert low_order == sorted(
    oxides, key=lambda n: exponent_integral(n, 0.1), reverse=True)
assert high_order == sorted(
    oxides, key=lambda n: exponent_integral(n, 4.0), reverse=True)
T = {(n, b): transmission(n, b) for n in oxides for b in BIASES}
for voltage in (0.1, 1.0):
    assert low_order == sorted(oxides, key=lambda n: T[n, voltage])
assert T["Al2O3", 2.5] < T["HfO2", 2.5]

# Count order changes from integrated exponents over a wide voltage range
grid = np.linspace(0.03, 6.0, 160)
curves = {n: np.array([exponent_integral(n, x) for x in grid])
          for n in oxides}
crossings = {}
for a, b in itertools.combinations(oxides, 2):
    signs = np.sign(curves[a] - curves[b])
    crossings[a, b] = int(np.count_nonzero(signs[1:] != signs[:-1]))
    expected = int((merit_low(a) - merit_low(b))
                   * (merit_high(a) - merit_high(b)) < 0)
    assert crossings[a, b] == expected

v_cross = brentq(lambda x: exponent_formula("HfO2", x)
                 - exponent_formula("Al2O3", x), 0.1, 4.0)
assert (exponent_integral("HfO2", v_cross - 0.01)
        > exponent_integral("Al2O3", v_cross - 0.01))
assert (exponent_integral("HfO2", v_cross + 0.01)
        < exponent_integral("Al2O3", v_cross + 0.01))


def margin(better, worse):
    r = math.sqrt(merit_low(better) / merit_low(worse))
    return (r - 1) / (r + 1)


def worst_ratio(better, worse, p):
    ratios = []
    for signs in itertools.product((-1, 1), repeat=6):
        a = [x * (1 + p * s) for x, s in zip(oxides[better], signs[:3])]
        b = [x * (1 + p * s) for x, s in zip(oxides[worse], signs[3:])]
        ratios.append(a[0] * math.sqrt(a[1] * a[2])
                      / (b[0] * math.sqrt(b[1] * b[2])))
    return min(ratios)


for better, worse in zip(low_order[:-1], low_order[1:]):
    p = margin(better, worse)
    assert worst_ratio(better, worse, 0.99 * p) > 1
    assert worst_ratio(better, worse, 1.01 * p) < 1

print(f"EOT = {EOT:.1f} nm")
capacitance = const.epsilon_0 * KAPPA_REF / (EOT * 1e-9) * 100
print(f"common capacitance = {capacitance:.2f} microfarad/cm^2")
print(f"exponent constant c = {PREFACTOR:.4f} nm^-1 eV^-1/2")
print(f"electrode mass = {ELECTRODE_MASS:.1f} electron masses")
print(f"emitter kinetic energy = {EMITTER_KINETIC:.1f} eV")
for name, (kappa, mass, phi) in oxides.items():
    print(f"{name}: kappa = {kappa:.1f}, m = {mass:.1f} m_e, "
          f"phi = {phi:.1f} eV")
    print(f"  thickness = {thickness(name, EOT):.3f} nm, "
          f"sqrt(m phi) = {math.sqrt(mass * phi):.3f} eV^1/2")
    print(f"  F = {merit_low(name):.3f} eV^1/2, "
          f"G = {merit_high(name):.3f} eV^3/2")
    print(f"  zero-voltage exponent S0 = {exponent_formula(name, 0):.2f}")
    for voltage in BIASES:
        print(f"  V = {voltage:.1f} V: "
              f"S = {exponent_formula(name, voltage):.2f}, "
              f"Schrodinger T = {T[name, voltage]:.2e}")
print("low-voltage order, best first:", ", ".join(low_order))
print("high-voltage order, best first:", ", ".join(high_order))
print("equal-thickness order, best first:", ", ".join(thick_order))
for (a, b), count in crossings.items():
    print(f"order changes {a}/{b}, 0.03 to 6 V: {count}")
print(f"HfO2/Al2O3 exponent crossing = {v_cross:.3f} V")
print(f"exponent at crossing = {exponent_formula('HfO2', v_cross):.2f}")
for better, worse in zip(low_order[:-1], low_order[1:]):
    print(f"F ratio {better}/{worse} = "
          f"{merit_low(better) / merit_low(worse):.3f}, "
          f"parameter margin = {100 * margin(better, worse):.1f} percent")
print(f"largest slope deviation = {100 * max(slope_errors):.2f} percent")
print("verified")
```

It prints:

```
EOT = 1.0 nm
common capacitance = 3.45 microfarad/cm^2
exponent constant c = 2.6273 nm^-1 eV^-1/2
electrode mass = 1.0 electron masses
emitter kinetic energy = 0.2 eV
SiO2: kappa = 3.9, m = 0.5 m_e, phi = 3.1 eV
  thickness = 1.000 nm, sqrt(m phi) = 1.245 eV^1/2
  F = 4.855 eV^1/2, G = 15.052 eV^3/2
  zero-voltage exponent S0 = 12.76
  V = 0.1 V: S = 12.65, Schrodinger T = 1.90e-06
  V = 1.0 V: S = 11.66, Schrodinger T = 9.94e-06
  V = 2.5 V: S = 9.65, Schrodinger T = 8.87e-05
Al2O3: kappa = 9.0, m = 0.3 m_e, phi = 2.8 eV
  thickness = 2.308 nm, sqrt(m phi) = 0.917 eV^1/2
  F = 8.249 eV^1/2, G = 23.096 eV^3/2
  zero-voltage exponent S0 = 21.67
  V = 0.1 V: S = 21.48, Schrodinger T = 1.91e-10
  V = 1.0 V: S = 19.60, Schrodinger T = 2.61e-09
  V = 2.5 V: S = 15.61, Schrodinger T = 1.82e-07
HfO2: kappa = 20.0, m = 0.2 m_e, phi = 1.5 eV
  thickness = 5.128 nm, sqrt(m phi) = 0.548 eV^1/2
  F = 10.954 eV^1/2, G = 16.432 eV^3/2
  zero-voltage exponent S0 = 28.78
  V = 0.1 V: S = 28.30, Schrodinger T = 2.60e-13
  V = 1.0 V: S = 23.24, Schrodinger T = 9.46e-11
  V = 2.5 V: S = 11.51, Schrodinger T = 6.59e-06
low-voltage order, best first: HfO2, Al2O3, SiO2
high-voltage order, best first: Al2O3, HfO2, SiO2
equal-thickness order, best first: SiO2, Al2O3, HfO2
order changes SiO2/Al2O3, 0.03 to 6 V: 0
order changes SiO2/HfO2, 0.03 to 6 V: 0
order changes Al2O3/HfO2, 0.03 to 6 V: 1
HfO2/Al2O3 exponent crossing = 1.577 V
exponent at crossing = 18.25
F ratio HfO2/Al2O3 = 1.328, parameter margin = 7.1 percent
F ratio Al2O3/SiO2 = 1.699, parameter margin = 13.2 percent
largest slope deviation = 0.07 percent
verified
```
